\section{Threshold voltages and ON window of a complementary resistive switch}

\subsection{Circuit model and sign convention}

An HfO$_2$ film between two TiN electrodes is modelled as a conducting filament with two switching regions, $A$ next to the driven electrode and $B$ next to the grounded one. The filament segment between them and the leads have a fixed total resistance $R_s\ge 0$. The two regions are identical bipolar cells, mounted in opposite directions. The premises are as follows.

\begin{enumerate}
\item Each cell has two stable resistances, $R_{\mathrm{on}}$ (low-resistance state, LRS) and $R_{\mathrm{off}}>R_{\mathrm{on}}$ (high-resistance state, HRS), and is ohmic in both.
\item A cell switches according to the voltage across that cell alone. It sets (HRS to LRS) when this voltage reaches the magnitude $V_{\mathrm{set}}>0$ in the set polarity. It resets (LRS to HRS) when the voltage reaches the magnitude $|V_{\mathrm{reset}}|>0$ in the opposite polarity.
\item A transition, once triggered, runs monotonically to the other stable resistance. It is fast enough for the applied voltage to stay constant meanwhile.
\item There is no current compliance: an ideal source imposes the voltage $V$ at any current. The voltage is swept slowly, and capacitances are left out.
\end{enumerate}

Let $u_A$ and $u_B$ be the voltage drops across the cells, counted from the driven electrode towards ground. Because the cells are anti-serial, the switching rules read
\begin{equation}
\begin{aligned}
A:&\quad \text{set at } u_A\ge V_{\mathrm{set}}, &&\text{reset at } u_A\le -|V_{\mathrm{reset}}|,\\
B:&\quad \text{set at } u_B\le -V_{\mathrm{set}}, &&\text{reset at } u_B\ge |V_{\mathrm{reset}}|.
\end{aligned}
\label{eq:rules}
\end{equation}
A positive $V$ can therefore set $A$ and reset $B$, but it can neither reset $A$ nor set $B$.

Three combinations of cell states are needed: state 0 ($A$ in HRS, $B$ in LRS), state 1 ($A$ in LRS, $B$ in HRS), and the ON state (both in LRS).

\subsection{The voltage divider}

Let the cells have the momentary resistances $r_A$ and $r_B$. The same current $I$ flows through all elements, and Kirchhoff's voltage law gives $V=I(r_A+r_B+R_s)$. Hence
\begin{equation}
u_A=\frac{r_A V}{r_A+r_B+R_s},\qquad
u_B=\frac{r_B V}{r_A+r_B+R_s}.
\label{eq:divider}
\end{equation}
The drop across $B$ responds to the two resistances as
\begin{equation}
\frac{\partial u_B}{\partial r_A}=-\frac{r_B V}{(r_A+r_B+R_s)^2},\qquad
\frac{\partial u_B}{\partial r_B}=\frac{(r_A+R_s)V}{(r_A+r_B+R_s)^2}.
\label{eq:slopes}
\end{equation}
For $V>0$, $u_B$ rises when $A$ becomes more conductive, and it also rises when $B$ itself becomes more resistive.

\subsection{First threshold: cell $A$ sets}

Start in state 0 and raise $V$ from zero. With $r_A=R_{\mathrm{off}}$ and $r_B=R_{\mathrm{on}}$, the set condition $u_A=V_{\mathrm{set}}$ becomes
\begin{equation}
\frac{R_{\mathrm{off}}V}{R_{\mathrm{off}}+R_{\mathrm{on}}+R_s}=V_{\mathrm{set}}.
\end{equation}
Solving for $V$ gives the first threshold,
\begin{equation}
V_{\mathrm{th1}}=V_{\mathrm{set}}\left(1+\frac{R_{\mathrm{on}}+R_s}{R_{\mathrm{off}}}\right).
\label{eq:vth1}
\end{equation}
For fixed $R_{\mathrm{on}}$ and $R_s$, $V_{\mathrm{th1}}\to V_{\mathrm{set}}$ as $R_{\mathrm{off}}\to\infty$.

\subsection{Second threshold: cell $B$ resets}

In the ON state $r_A=r_B=R_{\mathrm{on}}$. The reset condition $u_B=|V_{\mathrm{reset}}|$ is then
\begin{equation}
\frac{R_{\mathrm{on}}V}{2R_{\mathrm{on}}+R_s}=|V_{\mathrm{reset}}|,
\end{equation}
so that
\begin{equation}
V_{\mathrm{th2}}=|V_{\mathrm{reset}}|\left(2+\frac{R_s}{R_{\mathrm{on}}}\right).
\label{eq:vth2}
\end{equation}
The 2 counts the two equal cell resistances, and the second term is the share of the series resistance.

\subsection{Condition for the ON window}

The claim is that a rising sweep from state 0 passes through an interval of voltages with a stable ON state if and only if $V_{\mathrm{th1}}<V_{\mathrm{th2}}$, that is,
\begin{equation}
V_{\mathrm{set}}\left(1+\frac{R_{\mathrm{on}}+R_s}{R_{\mathrm{off}}}\right)
<|V_{\mathrm{reset}}|\left(2+\frac{R_s}{R_{\mathrm{on}}}\right).
\label{eq:window}
\end{equation}

\emph{Sufficiency.} Let \eqref{eq:window} hold. For $0<V\le V_{\mathrm{th1}}$ in state 0, $R_{\mathrm{off}}>R_{\mathrm{on}}$ implies
\begin{equation}
u_B=\frac{R_{\mathrm{on}}V}{R_{\mathrm{off}}+R_{\mathrm{on}}+R_s}
<\frac{R_{\mathrm{on}}V}{2R_{\mathrm{on}}+R_s}
<|V_{\mathrm{reset}}|,
\end{equation}
where the last step uses $V<V_{\mathrm{th2}}$. Cell $B$ thus stays in LRS until $A$ sets at $V_{\mathrm{th1}}$. While $r_A$ falls from $R_{\mathrm{off}}$ to $R_{\mathrm{on}}$, $u_B$ rises by \eqref{eq:slopes}. Its largest value is the one at the end, $R_{\mathrm{on}}V_{\mathrm{th1}}/(2R_{\mathrm{on}}+R_s)$, which is still below $|V_{\mathrm{reset}}|$. The ON state is therefore reached. A positive voltage cannot reset $A$, and $B$ does not reset before $V_{\mathrm{th2}}$, so the ON state is stable for $V_{\mathrm{th1}}\le V<V_{\mathrm{th2}}$.

\emph{Necessity.} Let $V_{\mathrm{th1}}\ge V_{\mathrm{th2}}$. If $B$ resets before $A$ has completed its set transition, no positive voltage can set $B$ again, and the ON state is excluded. Otherwise $A$ sets at $V_{\mathrm{th1}}$ with $B$ in LRS. At the end of that transition $u_B\ge|V_{\mathrm{reset}}|$, and $B$ resets at the same applied voltage. In neither case is there an interval with a stable ON state.

Since the bracket on the left of \eqref{eq:window} exceeds 1, the condition implies the simpler inequality
\begin{equation}
V_{\mathrm{set}}<|V_{\mathrm{reset}}|\left(2+\frac{R_s}{R_{\mathrm{on}}}\right).
\label{eq:simple}
\end{equation}
This inequality is necessary for a window. At finite $R_{\mathrm{off}}$ it is not sufficient, as the illustration below shows; in the limit $R_{\mathrm{off}}\to\infty$ the two conditions coincide.

\subsection{Series resistance needed}

Collecting the terms with $R_s$ in \eqref{eq:window} gives
\begin{equation}
V_{\mathrm{set}}\left(1+\frac{R_{\mathrm{on}}}{R_{\mathrm{off}}}\right)-2|V_{\mathrm{reset}}|
<R_s\left(\frac{|V_{\mathrm{reset}}|}{R_{\mathrm{on}}}-\frac{V_{\mathrm{set}}}{R_{\mathrm{off}}}\right).
\end{equation}
If $|V_{\mathrm{reset}}|/R_{\mathrm{on}}>V_{\mathrm{set}}/R_{\mathrm{off}}$, division by the positive bracket preserves the inequality, and the window is open for
\begin{equation}
R_s>R_s^{*}=\frac{V_{\mathrm{set}}\left(1+R_{\mathrm{on}}/R_{\mathrm{off}}\right)-2|V_{\mathrm{reset}}|}
{|V_{\mathrm{reset}}|/R_{\mathrm{on}}-V_{\mathrm{set}}/R_{\mathrm{off}}}.
\label{eq:rstar}
\end{equation}
A negative $R_s^{*}$ means that the window is open for every $R_s\ge0$.

\subsection{Reading and restoring the state}

Choose a read voltage $V$ with $V_{\mathrm{th1}}<V<V_{\mathrm{th2}}$. State 0 turns into the ON state, whereas state 1 does not change, because a positive voltage can neither reset $A$ nor set $B$. The read currents are
\begin{equation}
I_0=\frac{V}{2R_{\mathrm{on}}+R_s},\qquad
I_1=\frac{V}{R_{\mathrm{off}}+R_{\mathrm{on}}+R_s}.
\label{eq:currents}
\end{equation}
At the upper edge of the window the ON current tends to
\begin{equation}
\frac{V_{\mathrm{th2}}}{2R_{\mathrm{on}}+R_s}=\frac{|V_{\mathrm{reset}}|}{R_{\mathrm{on}}},
\label{eq:imax}
\end{equation}
which does not depend on $R_s$. Within the window the current is thus bounded without a compliance. When $V$ reaches $V_{\mathrm{th2}}$, $B$ starts to reset; by \eqref{eq:slopes} its growing resistance raises $u_B$ further, and the device ends in state 1.

Reading state 0 is destructive: as $V$ returns to zero, no threshold is crossed and the device remains ON. For negative $V$, the rules \eqref{eq:rules} hold with the roles of $A$ and $B$ exchanged. Hence $A$ resets at $V=-V_{\mathrm{th2}}$, which restores state 0.

\subsection{Numerical illustration}

Consider a model TiN/HfO$_2$/TiN device without compliance. All its cell parameters are assumed: $V_{\mathrm{set}}=$ 1.0 V, $|V_{\mathrm{reset}}|=$ 0.45 V, $R_{\mathrm{on}}=$ 2000 $\Omega$, $R_{\mathrm{off}}=$ 100000 $\Omega$ and $R_s=$ 3000 $\Omega$. Equations \eqref{eq:vth1} and \eqref{eq:vth2} give
\begin{equation}
V_{\mathrm{th1}}=1.05\ \mathrm{V},\qquad
V_{\mathrm{th2}}=1.575\ \mathrm{V}.
\end{equation}
The ON window is open and has a width of 0.525 V. At a read voltage of 1.3 V, which lies inside it, \eqref{eq:currents} gives $I_0=$ 186 $\mu$A and $I_1=$ 12.4 $\mu$A, a ratio of 15.0. The bound \eqref{eq:imax} on the ON current is 225 $\mu$A.

With the other parameters unchanged, \eqref{eq:rstar} requires $R_s>$ 558 $\Omega$, whereas the simpler inequality \eqref{eq:simple} asks for $R_s>$ 444 $\Omega$. A series resistance of 500 $\Omega$ lies between the two values. It gives $V_{\mathrm{th1}}=$ 1.025 V and $V_{\mathrm{th2}}=$ 1.012 V, so the window is closed although \eqref{eq:simple} is satisfied. In this model device the series resistance of the filament segment and leads is what opens the ON window.